**Gaussian products on a hierarchy of grids at constant relative cutoff**

A product of total exponent p is placed on the coarsest grid whose cutoff E = π²/(2h²) satisfies κ = E/p ≥ R, in atomic units, where h is the grid spacing and R the chosen relative cutoff. The program asserts, by direct sums, the leading charge error of order exp(−2κ) and the grid-edge error exp(−κ/2). Fourier sums in a periodic cell test the self-energy law of order exp(−κ)/κ and the law of order κ^(−3/2) exp(−κ/2) for the interaction with a point charge at the centre of the product. It also asserts that a matrix element summed on a coarse grid equals the finite-difference derivative of the Hartree energy, and that explicit point counts follow the cost formula. The example is the Hartree–Fock density of a Cd atom with an effective core potential, repeated in a 7 Å cube. At R = 20 the Hartree energy error is about 0.02 meV at both atom positions tried, when the tails of the products are kept whole. If each product is cut off where exp(−pr²) falls to 10⁻¹⁰, the products touch 44 times fewer points than on the finest grid alone, with points reached in neighbouring cells counted too. Such a cut itself shifts the Hartree energy by about −0.03 meV. At R = 10 the electron count at the first position is right to about 10⁻⁶, while the energy errors are still 20 to 30 meV in size.

## Verification by program

```python
# Result under test: if a Gaussian product of total exponent p is put on a grid
# of cutoff E = (pi/h)^2/2 with kappa = E/p >= R (atomic units), its relative
# integration errors have a ceiling fixed by R, for sharp and diffuse p alike:
#   charge                     2 exp(-2 kappa) * sum_axis cos(2 pi P/h)
#   plane wave at grid edge    exp(-kappa/2)
#   Coulomb self-energy        order exp(-kappa)/kappa
#   energy, point charge at P  order exp(-kappa/2)/kappa^1.5
# h: spacing, P: centre of product, R: relative cutoff, L: edge of cubic cell.
# Example: Hartree-Fock density of a Cd atom (effective core potential).
import numpy as np
from scipy import constants as sc
from scipy.fft import fftn, ifftn
from scipy.integrate import quad
from scipy.signal import fftconvolve
from scipy.special import gammaincc
from pyscf import gto, scf

HARTREE = sc.physical_constants['Hartree energy in eV'][0]
BOHR = sc.physical_constants['Bohr radius'][0] * 1e10      # angstrom
pi = np.pi
L = 7.0 / BOHR
VOLUME = L**3
SIZES = [105, 63, 35, 21]            # odd: no unpaired edge frequency
CUTOFFS = [0.5 * (pi * n / L)**2 for n in SIZES]
FINE = SIZES[0]


def transform(gsq, p, l):
    """Fourier transform of r^(2l) exp(-p r^2) for l = 0 or 2."""
    t = gsq / (4 * p)
    poly = 1.0 if l == 0 else t * t - 5 * t + 15 / 4
    return (pi / p)**1.5 * p**(-l) * poly * np.exp(-t)


def collocate(n, p, l, centre):
    """Periodic sum of r^(2l) exp(-p r^2) on an n^3 grid."""
    x = np.arange(n) * L / n
    mom = []
    for c in centre:
        d = x[:, None] - c - L * np.arange(-4, 5)
        g = np.exp(-p * d * d)
        mom.append([(g * d**k).sum(1) for k in (0, 2, 4)])
    (x0, x2, x4), (y0, y2, y4), (z0, z2, z4) = mom
    if l == 0:
        return np.outer(np.outer(x0, y0).ravel(), z0).reshape(n, n, n)
    plane = np.stack([
        np.outer(x4, y0) + np.outer(x0, y4) + 2 * np.outer(x2, y2),
        2 * (np.outer(x2, y0) + np.outer(x0, y2)),
        np.outer(x0, y0)], axis=-1).reshape(n * n, 3)
    return (plane @ np.stack([z0, z2, z4])).reshape(n, n, n)


def frequencies(n):
    return np.rint(np.fft.fftfreq(n) * n).astype(int)


def coulomb_kernel(n):
    m = frequencies(n)**2
    gsq = (2 * pi / L)**2 * (m[:, None, None] + m[None, :, None] + m)
    gsq[0, 0, 0] = 1.0
    kernel = 4 * pi / gsq
    kernel[0, 0, 0] = 0.0
    return kernel


KERNEL = coulomb_kernel(FINE)


def embed(values):
    """Fourier coefficients of a level, placed on the finest grid."""
    n = values.shape[0]
    coef = fftn(values) / n**3
    if n == FINE:
        return coef
    out = np.zeros((FINE,) * 3, complex)
    i = frequencies(n) % FINE
    out[np.ix_(i, i, i)] = coef
    return out


def hartree(coef):
    return 0.5 * VOLUME * np.sum(KERNEL * np.abs(coef)**2)


# Analytic lattice sums: number of reciprocal vectors at each squared length
one = np.zeros(FINE**2 + 1)
one[np.arange(FINE + 1)**2] = 2.0
one[0] = 1.0
degeneracy = np.rint(fftconvolve(fftconvolve(one, one), one))
shell = np.nonzero(degeneracy > 0.5)[0]
shell = shell[shell > 0]
degeneracy = degeneracy[shell]
SHELL_GSQ = (2 * pi / L)**2 * shell


def exact_hartree(products):
    rho = sum(w * transform(SHELL_GSQ, p, l) for w, p, l in products)
    return 2 * pi / VOLUME * np.sum(degeneracy * rho**2 / SHELL_GSQ)


# ---- Direct sums over local grids -------------------------------------
kappa = 4.0
for a, b in ((6.0, 4.0), (0.06, 0.04)):
    p = a + b
    h = pi / np.sqrt(2 * kappa * p)
    B = np.array([0.1, 0.1, 0.2])
    x, y, z = np.meshgrid(*[np.arange(-15, 16) * h] * 3, indexing='ij')
    rsq = x * x + y * y + z * z
    rsq_b = (x - B[0])**2 + (y - B[1])**2 + (z - B[2])**2
    total = h**3 * np.sum(np.exp(-a * rsq) * np.exp(-b * rsq_b))
    overlap = np.exp(-a * b / p * (B @ B)) * (pi / p)**1.5
    law = 2 * np.exp(-2 * kappa) * np.cos(2 * pi * b * B / p / h).sum()
    assert abs((total / overlap - 1) / law - 1) < 0.02
    edge = h**3 * np.sum(np.cos(pi * x / h) * np.exp(-p * rsq))
    edge_error = (edge - transform((pi / h)**2, p, 0)) / (pi / p)**1.5
    assert abs(edge_error / np.exp(-kappa / 2) - 1) < 0.02
    charge = transform(0.0, p, 2)
    d_error = h**3 * np.sum(rsq**2 * np.exp(-p * rsq)) / charge - 1
    d_law = 6 * transform((2 * pi / h)**2, p, 2) / charge
    assert abs(d_error / d_law - 1) < 0.02

# ---- Coulomb self-energy error on one grid ----------------------------
kappa_self = 12.0
p = CUTOFFS[0] / kappa_self
unit = (p / pi)**1.5
self_errors = []
for offset, cosines in ((0.0, 3.0), (0.5, -3.0)):
    rho = unit * collocate(FINE, p, 0, [offset * L / FINE] * 3)
    err = hartree(embed(rho)) - exact_hartree([(unit, p, 0)])
    err /= np.sqrt(p / (2 * pi))
    series = 1 + 2 / np.sqrt(pi * kappa_self) + 0.5 / kappa_self
    law = cosines / kappa_self * np.exp(-kappa_self) * series
    assert abs(err / law - 1) < 0.05      # next terms of the series
    self_errors.append(err)


def point_error(n, p):
    """Relative error of the energy with a point charge at the centre of
    the product, which sits half a spacing off the grid points."""
    coef = fftn(collocate(n, p, 0, [0.5 * L / n] * 3)) / n**3
    ph = np.exp(1j * pi * frequencies(n) / n)
    phase = ph[:, None, None] * ph[None, :, None] * ph
    kernel = KERNEL if n == FINE else coulomb_kernel(n)
    on_grid = np.sum(kernel * (coef * phase).real) / (pi / p)**1.5
    exact = np.sum(degeneracy * 4 * pi / SHELL_GSQ
                   * np.exp(-SHELL_GSQ / (4 * p))) / VOLUME
    return (on_grid - exact) / (2 * np.sqrt(p / pi))


kappa_mix = 20.0
mix_error = point_error(FINE, CUTOFFS[0] / kappa_mix)
mix_law = (-24 / (np.sqrt(pi) * 2**1.5) * kappa_mix**-1.5
           * np.exp(-kappa_mix / 2) * (1 - 3 / kappa_mix))
assert abs(mix_error / mix_law - 1) < 0.08   # neglected order 1/kappa^2

# ---- Cd atom: density as a list of Gaussian products ------------------
zeta_max, ratio = 27.0 * BOHR**2, 2.3        # 27 per square angstrom
basis = [[0, [zeta_max / ratio**k, 1.0]] for k in range(7)]
basis += [[2, [zeta_max / ratio**k, 1.0]] for k in range(6)]
mol = gto.M(atom='Cd 0 0 0', basis={'Cd': basis}, ecp={'Cd': 'lanl2dz'},
            verbose=0)
assert mol.nelectron == 12
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
dm = mf.make_rdm1()
loc = mol.ao_loc_nr()
products = []                                # (weight, exponent, l)
for i in range(mol.nbas):
    for j in range(i + 1):
        l = mol.bas_angular(i)
        if l != mol.bas_angular(j):
            continue
        zi, zj = mol.bas_exp(i)[0], mol.bas_exp(j)[0]
        block = dm[loc[i]:loc[i + 1], loc[j]:loc[j + 1]]
        w = np.trace(block) / (4 * pi) * (1 if i == j else 2)
        w *= gto.gto_norm(l, zi) * gto.gto_norm(l, zj)
        products.append((float(w), float(zi + zj), int(l)))
electrons = sum(w * transform(0.0, p, l) for w, p, l in products)
d_electrons = sum(w * transform(0.0, p, l) for w, p, l in products if l == 2)
assert abs(electrons - 12) < 1e-7 and abs(d_electrons - 10) < 1e-6
free_hartree = 0.5 * np.sum(dm * mf.get_j(mol, dm))
radial = quad(lambda g: sum(w * transform(g * g, p, l)
                            for w, p, l in products)**2 / pi,
              0, 60, limit=400, epsabs=1e-10, epsrel=1e-10)[0]
assert abs(radial / free_hartree - 1) < 1e-6


def level_of(p, R):
    fit = [k for k, e in enumerate(CUTOFFS) if e >= R * p]
    return max(fit) if fit else 0


def density(R, centre):
    coef = np.zeros((FINE,) * 3, complex)
    for k, n in enumerate(SIZES):
        chosen = [q for q in products if level_of(q[1], R) == k]
        if chosen:
            values = np.zeros((n, n, n))
            for w, p, l in chosen:
                values += w * collocate(n, p, l, centre)
            coef += embed(values)
    return coef


EPS = 1e-10


def touched_points(p, k):
    """Grid points of level k inside the radius where exp(-p r^2) = EPS."""
    s = np.log(1 / EPS) / p / (L / SIZES[k])**2
    m = np.arange(-int(np.sqrt(s)), int(np.sqrt(s)) + 1)
    rest = s - m[:, None]**2 - m**2
    return np.sum(2 * np.floor(np.sqrt(rest[rest >= 0])) + 1)


reference = exact_hartree(products)
origin = [0.0] * 3
shifted = [0.013 * L, 0.021 * L, 0.034 * L]
single_cost = sum(touched_points(p, 0) for _, p, _ in products)
scan = []
for R in (5, 10, 15, 20):
    errors, counts = [], []
    for centre in (origin, shifted):
        coef = density(R, centre)
        errors.append((hartree(coef) - reference) * HARTREE * 1e3)
        counts.append(coef[0, 0, 0].real * VOLUME - electrons)
        if centre is origin:
            coef_origin = coef
    cost = sum(touched_points(p, level_of(p, R)) for _, p, _ in products)
    scan.append((R, counts[0], errors[0], errors[1], cost))
    if R == 5:
        alias = sum(6 * w * transform(
            (2 * pi * SIZES[level_of(p, R)] / L)**2, p, l)
            for w, p, l in products)
        assert abs(counts[0] / alias - 1) < 0.03
        # Matrix element on a coarse level = derivative of the energy
        w, p, l = next(q for q in products if level_of(q[1], R) == 2)
        n = SIZES[2]
        g = collocate(n, p, l, origin)
        g_fine = embed(g)
        slope = (hartree(coef_origin + g_fine)
                 - hartree(coef_origin - g_fine)) / 2
        i = frequencies(n) % FINE
        v = ifftn((KERNEL * coef_origin)[np.ix_(i, i, i)]).real * n**3
        element = np.sum(v * g) * (L / n)**3
        assert abs(element / slope - 1) < 1e-9
worst = {row[0]: max(abs(row[2]), abs(row[3])) for row in scan}
assert worst[20] < worst[5] / 20
cost_law = sum(4 * pi / 3 * (2 * CUTOFFS[level_of(p, 20)] / p
               * np.log(1 / EPS) / pi**2)**1.5 for _, p, _ in products)
assert abs(scan[-1][4] / cost_law - 1) < 0.03

# ---- Sharpest s product of each level: assigned grid or one fixed grid
R = 20
table = []
for k, n in enumerate(SIZES):
    members = [q[1] for q in products if level_of(q[1], R) == k]
    p = max(q[1] for q in products if q[2] == 0 and level_of(q[1], R) == k)
    table.append((k, len(members), p, CUTOFFS[k] / p,
                  point_error(n, p), point_error(SIZES[2], p)))
assigned = [abs(row[4]) for row in table]
fixed = [abs(row[5]) for row in table]
assert max(assigned) < np.exp(-R / 2)
assert max(fixed) > 1e3 * max(assigned)

# ---- Effects outside the error model ----------------------------------
finest_only = density(np.inf, origin)
finest_error = (hartree(finest_only) - reference) * HARTREE * 1e3


def local_exchange(coef):
    n = np.maximum(ifftn(coef).real * FINE**3, 0.0)
    return -0.75 * (3 / pi)**(1 / 3) * np.sum(n**(4 / 3)) * (L / FINE)**3


exchange_shift = (local_exchange(coef_origin)
                  - local_exchange(finest_only)) * HARTREE * 1e3
tail = sum(abs(w) * transform(0.0, p, l) * gammaincc(l + 1.5, np.log(1 / EPS))
           for w, p, l in products)
core_cutoff = 20 * 2 * 48**2 * HARTREE / 1e3

exps = [q[1] / BOHR**2 for q in products]
print(f"cell edge {L*BOHR:.3f} angstrom = {L:.4f} bohr")
print(f"hbar^2/m = {HARTREE*BOHR**2:.4f} eV angstrom^2")
print(f"R = 20 means {20*HARTREE*BOHR**2:.2f} eV per angstrom^-2 of exponent")
print(f"R = 20 means {20*HARTREE:.2f} eV per bohr^-2 of exponent")
for k, n in enumerate(SIZES):
    print(f"level {k+1}: {n}^3 points, h = {L*BOHR/n:.5f} angstrom, "
          f"cutoff {CUTOFFS[k]*HARTREE:.1f} eV, "
          f"p limit at R=20 {CUTOFFS[k]/20/BOHR**2:.3f} angstrom^-2")
print(f"Cd basis: 7 s and 6 d exponents, largest {zeta_max/BOHR**2:.2f}, "
      f"ratio {ratio}, smallest {zeta_max/ratio**6/BOHR**2:.4f} angstrom^-2")
print(f"products {len(products)}, p from {min(exps):.4f} to {max(exps):.3f} "
      "angstrom^-2")
print(f"electrons {electrons:.8f}, of which d {d_electrons:.8f}")
print(f"Hartree energy, free atom {free_hartree*HARTREE:.5f} eV")
print(f"Hartree energy, periodic reference {reference*HARTREE:.5f} eV "
      f"= {reference:.7f} hartree")
print(f"self-energy relative error, kappa {kappa_self:.0f}: on point "
      f"{self_errors[0]:.3e}, half-way {self_errors[1]:.3e}")
print(f"point-charge relative error, kappa {kappa_mix:.0f}: grid "
      f"{mix_error:.3e}, formula {mix_law:.3e}")
print("sharpest s product of each level at R=20, point-charge relative error:")
for k, count, p, kap, e1, e2 in table:
    print(f"level {k+1}: {count} products, p = {p/BOHR**2:.3f} angstrom^-2, "
          f"kappa {kap:.2f}, assigned grid {e1:.2e}, fixed 0.2-angstrom "
          f"grid {e2:.2e}")
print("scan of R for Cd (dN electrons; dE Hartree energy at two positions):")
for R, dn, e1, e2, cost in scan:
    print(f"R = {R}: dN {dn:.2e}, dE {e1:.4f} and {e2:.4f} meV, "
          f"points {cost:.0f}, saving factor {single_cost/cost:.1f}")
print(f"all products on finest grid: dE {finest_error:.5f} meV, "
      f"points {single_cost:.0f}")
print(f"local exchange at origin, R=20 minus finest: {exchange_shift:.4f} meV")
print(f"bound on charge lost by cutting tails at {EPS:.0e}: {tail:.2e} "
      "electrons")
print(f"cutoff for two core exponents Z^2 bohr^-2 (Z=48), R=20: "
      f"{core_cutoff:.0f} keV")
print("all assertions hold")
```

Output:

```
cell edge 7.000 angstrom = 13.2281 bohr
hbar^2/m = 7.6200 eV angstrom^2
R = 20 means 152.40 eV per angstrom^-2 of exponent
R = 20 means 544.23 eV per bohr^-2 of exponent
level 1: 105^3 points, h = 0.06667 angstrom, cutoff 8460.7 eV, p limit at R=20 55.517 angstrom^-2
level 2: 63^3 points, h = 0.11111 angstrom, cutoff 3045.8 eV, p limit at R=20 19.986 angstrom^-2
level 3: 35^3 points, h = 0.20000 angstrom, cutoff 940.1 eV, p limit at R=20 6.169 angstrom^-2
level 4: 21^3 points, h = 0.33333 angstrom, cutoff 338.4 eV, p limit at R=20 2.221 angstrom^-2
Cd basis: 7 s and 6 d exponents, largest 27.00, ratio 2.3, smallest 0.1824 angstrom^-2
products 49, p from 0.3648 to 54.000 angstrom^-2
electrons 12.00000000, of which d 10.00000000
Hartree energy, free atom 1188.60112 eV
Hartree energy, periodic reference 780.59634 eV = 28.6863862 hartree
self-energy relative error, kappa 12: on point 2.135e-06, half-way -2.102e-06
point-charge relative error, kappa 20: grid -2.136e-06, formula -2.065e-06
sharpest s product of each level at R=20, point-charge relative error:
level 1: 15 products, p = 54.000 angstrom^-2, kappa 20.56, assigned grid -1.55e-06, fixed 0.2-angstrom grid -2.38e-01
level 2: 13 products, p = 16.843 angstrom^-2, kappa 23.73, assigned grid -2.55e-07, fixed 0.2-angstrom grid -4.71e-03
level 3: 12 products, p = 6.069 angstrom^-2, kappa 20.33, assigned grid -1.68e-06, fixed 0.2-angstrom grid -1.68e-06
level 4: 9 products, p = 1.930 angstrom^-2, kappa 23.02, assigned grid -3.19e-07, fixed 0.2-angstrom grid 2.68e-16
scan of R for Cd (dN electrons; dE Hartree energy at two positions):
R = 5: dN 3.02e-03, dE 859.5114 and -246.8551 meV, points 212567, saving factor 104.2
R = 10: dN 1.20e-06, dE -20.3743 and 29.9201 meV, points 276103, saving factor 80.2
R = 15: dN 9.81e-12, dE -0.3710 and 0.0649 meV, points 420409, saving factor 52.7
R = 20: dN 8.88e-15, dE -0.0188 and 0.0175 meV, points 503249, saving factor 44.0
all products on finest grid: dE 0.00000 meV, points 22145749
local exchange at origin, R=20 minus finest: 0.0184 meV
bound on charge lost by cutting tails at 1e-10: 8.57e-07 electrons
cutoff for two core exponents Z^2 bohr^-2 (Z=48), R=20: 2508 keV
all assertions hold
```
